CHARGING A GATE CAPACITANCE: COMMENTS ON ½CV², ½CV²/N AND (RC/T)CV²

The claims under comment

A source of voltage u(t) charges a constant capacitance C from 0 to V through a switch. With τ = RC:
(i) A fixed supply V delivers CV² and the switch turns ½CV² into heat, whatever its current–voltage law. The average supply power is P = aCV²f.
(ii) A source that rises in N equal, fully settled steps causes heat ½CV²/N.
(iii) A source that rises linearly during T ≫ τ, through a constant resistance R, causes heat (τ/T)CV².

Comment 1, on the symbols. The capacitor voltage is v, the current into it is i = C dv/dt, and the drop across the switch is w = u − v. H is the heat of one charging stroke and W is the work done by the source. "Settled" means that w has decayed to zero. In P, f is the clock frequency and a is the mean number of complete charge–discharge cycles of the node per clock period.

ROUTE A: ENERGY BALANCE AT THE SOURCE

Comment 2, on "the supply delivers CV²". The source does work W = ∫ u i dt. For a fixed supply u = V comes out of the integral:

W = V ∫ i dt = V · CV = CV².

The time course of i has dropped out, since the total charge CV is set by the end points. The capacitor ends with ½CV², and the switch stores nothing, so

H = CV² − ½CV² = ½CV².

Comment 3, on the missing half in P = aCV²f. During discharge to ground the supply delivers nothing, and the stored ½CV² becomes heat in the discharging switch. A complete cycle therefore draws CV² once and dissipates ½CV² twice. With af cycles per unit time, P = aCV²f.

Comment 4, on "N steps divide the loss by N". In step k the source stands at kV/N and passes the charge CV/N. Hence

W = Σ (kV/N)(CV/N) = (CV²/N²) · N(N + 1)/2 = ½CV²(N + 1)/N, with k from 1 to N.

Subtracting the stored ½CV² leaves H = ½CV²/N. The saving comes from charge that is delivered at a lower source voltage.

Comment 5, on the ramp. Let u = Vt/T for 0 ≤ t ≤ T and u = V afterwards. A constant R gives τ dv/dt + v = u. With v(0) = 0 the solution during the ramp is

v = (V/T)[t − τ(1 − e^(−t/τ))].

The charge that flows after T also has to be counted. Integration by parts over the whole stroke, up to v = V, does this:

W = C ∫ u dv = CV² − C ∫ v du = CV² − (CV/T) ∫ v dt, with t from 0 to T.

The last integral stops at T because du = 0 from then on. Its value is

∫ v dt = (V/T)[T²/2 − τT + τ²(1 − e^(−T/τ))].

With r = τ/T this gives

W = CV²[½ + r − r²(1 − e^(−1/r))],
H = CV²[r − r²(1 − e^(−1/r))].

The second term lowers the first by the fraction r(1 − e^(−1/r)), which is less than r. For T ≫ τ the heat is therefore (τ/T)CV². For T → 0 the bracket tends to ½, and the abrupt result returns.

ROUTE B: HEAT COUNTED INSIDE THE SWITCH

Comment 6, on "whatever the switch characteristic". The heat is H = ∫ w i dt. While the source voltage stands still, dv = −dw, so i dt = −C dw. If the drop starts at w₀ and settles to zero,

H = −C ∫ w dw = ½Cw₀², with w from w₀ to 0.

Time and the switch law have both disappeared. A fixed supply has w₀ = V, so H = ½CV². As a check, take a switch with i = kw², where k is a positive constant. Then w = V/(1 + kVt/C), and

H = k ∫ w³ dt = kV³ · ½C/(kV) = ½CV², with t from 0 to ∞.

Comment 7, on the cycle. Discharge to ground starts with w₀ = −V and gives ½CV² again. After a complete cycle the capacitor is back in its initial state, so the supply must have delivered the total heat CV². This again gives P = aCV²f.

Comment 8, on the square that makes steps pay. Each of N settled steps starts with w₀ = V/N. The total is N · ½C(V/N)² = ½CV²/N.

Comment 9, on steps that have not settled. For a constant R, a source step Δⱼ at time tⱼ adds a drop Δⱼe^(−(t − tⱼ)/τ) for t > tⱼ. The drops of successive steps add. In H = (1/R) ∫ w² dt, the product of drops j and k begins at the later of the two times and integrates to (τ/2)ΔⱼΔₖ e^(−|tⱼ − tₖ|/τ). Since τ/R = C,

H = (C/2) Σⱼ Σₖ ΔⱼΔₖ e^(−|tⱼ − tₖ|/τ).

The terms j = k give the settled-step law. For a rising source the other terms are positive, and they are the cost of starting a step before the last one has settled.

Comment 10, on the ramp as a limit of steps. Replace each Δ by V dt/T, and the sums by integrals from 0 to T:

H = (½CV²/T²) ∫∫ e^(−|t − t′|/τ) dt′ dt.

The inner integral is τ[2 − e^(−t/τ) − e^(−(T − t)/τ)]. The outer one then gives 2τT − 2τ²(1 − e^(−T/τ)). Therefore

H = CV²[r − r²(1 − e^(−1/r))],

which tends to (τ/T)CV² for T ≫ τ. This leading term equals (CV/T)²RT, the heat of a steady current CV/T flowing for a time T.

Comment 11, on raising N at fixed T. Let N equal steps follow one another at intervals T/N, and put x = e^(−T/(Nτ)). There are N terms with j = k and 2(N − m) terms with |j − k| = m, so the double sum becomes

H = (½CV²/N²) [N(1 + x)/(1 − x) − 2x(1 − x^N)/(1 − x)²].

If T/N ≫ τ, x tends to 0 and H tends to ½CV²/N. If N → ∞ at fixed T, 1 − x tends to T/(Nτ) and H tends to the ramp result. The heat then approaches a finite value set by τ/T, not zero.

WHAT EACH ROUTE ASSUMES

Comment 12, on the shared premises. C is constant, all the current through the charging switch enters C, and there is no inductance. Each stroke starts at equilibrium and is allowed to settle. The energy needed to operate the switch, and any loss inside the source, are left out of the count.

Comment 13, on Route A. It assumes energy conservation, a lossless capacitor that holds ½CV², and a switch that stores no energy. For the fixed supply and the settled steps it needs no switch law. For the ramp it needs a constant R, because the lag of v behind u enters the work.

Comment 14, on Route B. It assumes that the product wi is all heat, and it uses the capacitor through i = C dv/dt, without its stored energy. Settled steps may use any switch law that brings w to zero. Unsettled steps and the ramp need a constant R, because the drops are superposed. Energy conservation enters once, over a closed cycle, to turn heat into supply power.

THE ADIABATIC GATE IN NUMBERS

Comment 15, on one stroke. Take R = 5 kΩ, C = 10 fF and T = 10 ns, with an assumed swing V = 1 V. Then τ = 50.0 ps, and T is 200 times τ. The energies of this model gate are:

CV²: 10.0 fJ
Heat, abrupt charging: 5.00 fJ
Heat, 10 steps within T: 0.500 fJ
Heat, ramp, leading term (τ/T)CV²: 0.05000 fJ
Heat, ramp, full expression: 0.04975 fJ

With 100 steps within the same T, the settled-step law would promise 0.0500 fJ. The interval is then 2.00 τ, and the sum of Comment 11 gives the larger value 0.0655 fJ.

Comment 16, on power. Assume a = 0.1 and f = 20 MHz. The fixed supply delivers P = 20.0 nW. If the source instead ramps up and later ramps down, w changes sign on the way down while w²/R does not, so each cycle costs twice H. The average heat is then 0.199 nW. The clock period of 50.0 ns contains both ramps and leaves 600 τ for settling.